# Linear Fall of a Grain's Transition Temperature with Inverse Diameter: verification in Python

```python
# Result under test: a free spherical grain of diameter d changes phase at
#   T(d) = h/s - 6 v (gamma_low - gamma_high) / (s d),
# a straight line in 1/d that falls when the high-temperature phase has
# the lower surface energy.
# h, s: enthalpy and entropy, high minus low phase, per formula unit
# v: volume per formula unit; gamma: surface energy; d: grain diameter
# Units inside the program: eV, nm, K. Material inputs are rough, round
# values in the regime of monoclinic (low) and tetragonal (high) hafnia.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

k_B = const.k / const.e
joule_m2 = const.e * 1e18          # one eV/nm^2 expressed in J/m^2
gpa = 1e9 * 1e-27 / const.e        # one GPa expressed in eV/nm^3

h = 0.10
s = 5.0e-5
v = 0.035
gamma_low = 10.0
gamma_high = 7.0
d_example = 10.0
T_use = 300.0
T_anneal = 800.0

delta_gamma = gamma_low - gamma_high
T_bulk = h / s
slope = 6 * v * delta_gamma / s
d_zero = 6 * v * delta_gamma / h


def T_law(d):
    return T_bulk - slope / d


def d_critical(T):
    return d_zero / (1 - T / T_bulk)


def sphere_area(radius):
    return quad(lambda a: 2 * np.pi * radius**2 * np.sin(a), 0, np.pi)[0]


def sphere_volume(radius):
    return quad(lambda z: np.pi * (radius**2 - z**2), -radius, radius)[0]


def grain_difference(T, d, g_low=gamma_low, g_high=gamma_high, v_high=v):
    """Whole-grain Gibbs energy, high minus low, at fixed formula units."""
    units = sphere_volume(d / 2) / v
    radius_high = (3 * units * v_high / (4 * np.pi)) ** (1 / 3)
    surface = (g_high * sphere_area(radius_high)
               - g_low * sphere_area(d / 2))
    return units * (h - T * s) + surface


def T_direct(d, **changes):
    return brentq(lambda T: grain_difference(T, d, **changes), 0, 6000)


# The law against equality of directly built grain energies.
diameters = np.array([7.0, 8.0, 10.0, 15.0, 20.0, 50.0])
T_roots = np.array([T_direct(d) for d in diameters])
assert np.allclose(T_roots, T_law(diameters), rtol=1e-8, atol=1e-6)
inverse = np.linspace(0.02, 0.14, 7)
T_line = np.array([T_direct(1 / u) for u in inverse])
assert np.max(np.abs(np.diff(T_line, 2))) < 1e-5
assert np.all(np.diff(T_line) < 0)
T_example = T_direct(d_example)
assert grain_difference(T_example + 1, d_example) < 0
assert grain_difference(T_example - 1, d_example) > 0
# Exchanging the surface energies must raise the transition temperature.
assert T_direct(d_example, g_low=gamma_high, g_high=gamma_low) > T_bulk
for T in (T_use, T_anneal):
    d_root = brentq(lambda d: grain_difference(T, d), 2, 100)
    assert abs(d_root / d_critical(T) - 1) < 1e-8
step = 1e-3
sensitivity = (T_direct(d_example + step)
               - T_direct(d_example - step)) / (2 * step)
assert abs(sensitivity / (slope / d_example**2) - 1) < 1e-5

# Different formula volumes: the line survives with a changed slope.
v_high = 0.034
effective_gamma = gamma_low - gamma_high * (v_high / v) ** (2 / 3)
for d in diameters[1:]:
    expected = T_bulk - 6 * v * effective_gamma / (s * d)
    assert abs(T_direct(d, v_high=v_high) - expected) < 1e-5
shift_volume = T_direct(d_example, v_high=v_high) - T_example

# Quantum vibrations: nine equal oscillators per formula unit and phase.
modes = 9
theta_low = 500.0
theta_high = theta_low * np.exp(-s / (modes * k_B))


def mode_free_energy(theta, T):
    return k_B * (theta / 2 + T * np.log(-np.expm1(-theta / T)))


def mode_entropy(theta, T):
    """Entropy from explicit level probabilities."""
    levels = np.arange(600)
    weights = np.exp(-levels * theta / T)
    p = weights / weights.sum()
    p = p[p > 0]
    return -k_B * np.sum(p * np.log(p))


def vibration_difference(T):
    return modes * (mode_free_energy(theta_high, T)
                    - mode_free_energy(theta_low, T))


def quantum_entropy(T):
    return modes * (mode_entropy(theta_high, T)
                    - mode_entropy(theta_low, T))


static_energy = -vibration_difference(T_bulk)


def quantum_bulk(T):
    return static_energy + vibration_difference(T)


def T_quantum(d):
    return brentq(lambda T: quantum_bulk(T) - 6 * v * delta_gamma / d,
                  20, 3000, xtol=1e-10)


T_q = T_quantum(d_example)
du = 1e-5
slope_q = (T_quantum(1 / (1 / d_example + du))
           - T_quantum(1 / (1 / d_example - du))) / (2 * du)
assert abs(slope_q / (-6 * v * delta_gamma / quantum_entropy(T_q)) - 1) < 1e-4
ratio_bulk = quantum_entropy(T_bulk) / s
ratio_example = quantum_entropy(T_example) / s
ratio_use = quantum_entropy(T_use) / s
assert abs(ratio_bulk - 1) < 0.01        # nearly classical when hot
assert ratio_use < 0.9                   # constancy fails on cooling
assert quantum_entropy(20.0) / s < 1e-6  # entropy difference vanishes
shift_quantum = T_q - T_example
d_use_quantum = 6 * v * delta_gamma / quantum_bulk(T_use)
d_cold_quantum = 6 * v * delta_gamma / quantum_bulk(5.0)

# Surface-energy difference changing with temperature, both signs.
gamma_rate = 5e-4


def T_surface_entropy(d, rate):
    def balance(T):
        difference = delta_gamma - rate * (T - T_use)
        return h - T * s - 6 * v * difference / d
    return brentq(balance, 0, 4000)


shift_falling = T_surface_entropy(d_example, gamma_rate) - T_example
shift_rising = T_surface_entropy(d_example, -gamma_rate) - T_example
curve = [T_surface_entropy(1 / u, gamma_rate) for u in (0.04, 0.07, 0.10)]
assert abs(np.diff(curve, 2)[0]) > 1     # straight line is lost

# Curvature correction: difference multiplied by 1 - 4 length / d.
curvature_length = 0.1
shift_curvature = (6 * v * delta_gamma / d_example
                   * 4 * curvature_length / d_example / s)

# Elastic relaxation under surface stress equal to surface energy.
bulk_modulus = 200 * gpa


def relaxation(gamma):
    start = 6 * v * gamma / d_example
    result = minimize_scalar(
        lambda e: bulk_modulus * v * e**2 / 2
        + start * ((1 + e) ** (2 / 3) - 1),
        bounds=(-0.03, 0.01), method="bounded", options={"xatol": 1e-9})
    pressure = 4 * gamma / d_example
    estimate = -pressure**2 * v / (2 * bulk_modulus)
    assert abs(result.fun / estimate - 1) < 0.01
    return result.fun


shift_elastic = (relaxation(gamma_high) - relaxation(gamma_low)) / s
pressure_low = 4 * gamma_low / d_example / gpa

# Electric field taken equal inside both phases, as in a filled capacitor
# at fixed voltage; a free sphere in vacuum would screen most of it.
# The high phase has the larger permittivity.
field_MV_cm = 2.0
permittivity_excess = 20.0
field_density = (const.epsilon_0 * permittivity_excess
                 * (field_MV_cm * 1e8)**2 / 2) * 1e-27 / const.e
shift_field = -field_density * v / s

# Thermal rounding of the two-state grain, 10 to 90 percent.
units_example = sphere_volume(d_example / 2) / v


def high_probability(T):
    return expit(-grain_difference(T, d_example) / (k_B * T))


T_10 = brentq(lambda T: high_probability(T) - 0.1,
              T_example - 10, T_example + 10)
T_90 = brentq(lambda T: high_probability(T) - 0.9,
              T_example - 10, T_example + 10)
width = T_90 - T_10
width_formula = 2 * np.log(9) * k_B * T_example / (units_example * s)
assert abs(width / width_formula - 1) < 0.01

# Upper estimates for a grain held by rigid surroundings.
volume_strain = (v - v_high) / v
clamp_energy = bulk_modulus * volume_strain**2 * v / 2
shear_modulus = 80 * gpa
shear = 0.16
shear_energy = shear_modulus * shear**2 * v / 2

print(f"Enthalpy difference h: {h:.3f} eV per formula unit")
print(f"Entropy difference s: {s:.2e} eV/K per formula unit")
print(f"Formula volume v: {v:.3f} nm^3")
print(f"Surface energy, low phase: {gamma_low:.1f} eV/nm^2")
print(f"Surface energy, high phase: {gamma_high:.1f} eV/nm^2")
print(f"Surface energy difference: {delta_gamma:.1f} eV/nm^2")
print(f"  the same difference: {delta_gamma * joule_m2:.3f} J/m^2")
print(f"Bulk transition temperature: {T_bulk:.0f} K")
print(f"Slope magnitude against 1/d: {slope:.0f} K nm")
print(f"Zero-temperature intercept d0: {d_zero:.2f} nm")
for d, T in zip(diameters, T_roots):
    print(f"Transition temperature at d = {d:.0f} nm: {T:.1f} K")
print(f"  10 nm result converted: {T_example - const.zero_Celsius:.0f} C")
print(f"Surface term at 10 nm: {6 * v * delta_gamma / d_example:.4f} eV")
print(f"Sensitivity at 10 nm: {sensitivity:.1f} K/nm")
print(f"Critical diameter at {T_use:.0f} K: {d_critical(T_use):.2f} nm")
print(f"Critical diameter at {T_anneal:.0f} K: {d_critical(T_anneal):.2f} nm")
print("Neglected effects at d = 10 nm (temperature shifts):")
print(f"High-phase formula volume: {v_high:.3f} nm^3")
print(f"Effective surface difference: {effective_gamma:.3f} eV/nm^2")
print(f"Volume change: {shift_volume:+.1f} K")
print(f"Oscillator temperature, low phase: {theta_low:.0f} K")
print(f"Oscillator temperature, high phase: {theta_high:.1f} K")
print(f"Quantum vibrations: {shift_quantum:+.1f} K")
print(f"Quantum entropy / s at {T_bulk:.0f} K: {ratio_bulk:.3f}")
print(f"Quantum entropy / s at {T_example:.0f} K: {ratio_example:.3f}")
print(f"Quantum entropy / s at {T_use:.0f} K: {ratio_use:.3f}")
print(f"Quantum critical diameter at 300 K: {d_use_quantum:.2f} nm")
print(f"Quantum critical diameter near 0 K: {d_cold_quantum:.2f} nm")
print(f"Surface difference rate: {gamma_rate:.1e} eV/(nm^2 K)")
print(f"Difference falling with T: {shift_falling:+.1f} K")
print(f"Difference rising with T: {shift_rising:+.1f} K")
print(f"Curvature length: {curvature_length:.1f} nm")
print(f"Curvature correction: {shift_curvature:+.1f} K")
print(f"Bulk modulus: {bulk_modulus / gpa:.0f} GPa")
print(f"Surface pressure, low phase: {pressure_low:.2f} GPa")
print(f"Elastic relaxation: {shift_elastic:+.1f} K")
print(f"Electric field: {field_MV_cm:.1f} MV/cm")
print(f"Relative permittivity excess: {permittivity_excess:.0f}")
print(f"Field effect: {shift_field:+.1f} K")
print(f"Formula units in grain: {units_example:.0f}")
print(f"Thermal rounding, 10-90 percent: {width:.2f} K")
print(f"Volume strain magnitude: {100 * volume_strain:.2f} percent")
print(f"Rigid volume clamping: {clamp_energy:.4f} eV per unit")
print(f"  equivalent shift magnitude: {clamp_energy / s:.0f} K")
print(f"Shear modulus: {shear_modulus / gpa:.0f} GPa; shear: {shear:.2f}")
print(f"Unrelieved shear energy: {shear_energy:.3f} eV per unit")
print(f"Shear energy / enthalpy h: {shear_energy / h:.2f}")
print("done: every assertion held")
```

Printed output:

```
Enthalpy difference h: 0.100 eV per formula unit
Entropy difference s: 5.00e-05 eV/K per formula unit
Formula volume v: 0.035 nm^3
Surface energy, low phase: 10.0 eV/nm^2
Surface energy, high phase: 7.0 eV/nm^2
Surface energy difference: 3.0 eV/nm^2
  the same difference: 0.481 J/m^2
Bulk transition temperature: 2000 K
Slope magnitude against 1/d: 12600 K nm
Zero-temperature intercept d0: 6.30 nm
Transition temperature at d = 7 nm: 200.0 K
Transition temperature at d = 8 nm: 425.0 K
Transition temperature at d = 10 nm: 740.0 K
Transition temperature at d = 15 nm: 1160.0 K
Transition temperature at d = 20 nm: 1370.0 K
Transition temperature at d = 50 nm: 1748.0 K
  10 nm result converted: 467 C
Surface term at 10 nm: 0.0630 eV
Sensitivity at 10 nm: 126.0 K/nm
Critical diameter at 300 K: 7.41 nm
Critical diameter at 800 K: 10.50 nm
Neglected effects at d = 10 nm (temperature shifts):
High-phase formula volume: 0.034 nm^3
Effective surface difference: 3.134 eV/nm^2
Volume change: -56.3 K
Oscillator temperature, low phase: 500 K
Oscillator temperature, high phase: 468.8 K
Quantum vibrations: -17.1 K
Quantum entropy / s at 2000 K: 0.995
Quantum entropy / s at 740 K: 0.965
Quantum entropy / s at 300 K: 0.808
Quantum critical diameter at 300 K: 7.65 nm
Quantum critical diameter near 0 K: 7.13 nm
Surface difference rate: 5.0e-04 eV/(nm^2 K)
Difference falling with T: +117.0 K
Difference rising with T: -76.4 K
Curvature length: 0.1 nm
Curvature correction: +50.4 K
Bulk modulus: 200 GPa
Surface pressure, low phase: 0.64 GPa
Elastic relaxation: +2.3 K
Electric field: 2.0 MV/cm
Relative permittivity excess: 20
Field effect: -15.5 K
Formula units in grain: 14960
Thermal rounding, 10-90 percent: 0.37 K
Volume strain magnitude: 2.86 percent
Rigid volume clamping: 0.0178 eV per unit
  equivalent shift magnitude: 357 K
Shear modulus: 80 GPa; shear: 0.16
Unrelieved shear energy: 0.224 eV per unit
Shear energy / enthalpy h: 2.24
done: every assertion held
```
